# The one-nth rule for the repulsion in an ion pair: a program that tests the result

```python
"""
Result under test: an ion pair with energy E(r) = -q^2/r + B/r^n, n > 1,
has its minimum at r0 with r0^(n-1) = n B/q^2. There the repulsion equals
(1/n) q^2/r0, the depth is (q^2/r0)(1 - 1/n), and E'' = (n-1) q^2/r0^3.
Symbols: r distance (nm), q^2 squared ionic charge in Gaussian form (eV nm),
B repulsion strength, n repulsion exponent, k = E''(r0) force constant,
C = q^2/r0 Coulomb energy, P polarisation energy of the anion at r0.
Example: the NaCl molecule, frozen-core MP2, def2-TZVP (Na), aug-cc-pVTZ (Cl).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, mp

Q2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # eV nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9     # nm


def find_minimum(energy, low, high):
    found = minimize_scalar(energy, bounds=(low, high), method="bounded",
                            options={"xatol": 1e-11, "maxiter": 1000})
    return found.x


def second_derivative(energy, r, step=1e-4):
    return (energy(r + step) - 2 * energy(r) + energy(r - step)) / step**2


# Two-term model: minimise the energy directly and compare with the formulas.
print("Direct minimisation, B = 1 eV x (0.25 nm)^n")
for n in (2.5, 5.0, 8.0, 12.0):
    def repulsion(r):
        return (0.25 / r)**n

    def energy(r):
        return -Q2 / r + repulsion(r)

    r_min = find_minimum(energy, 0.03, 1.0)
    fraction = repulsion(r_min) / (Q2 / r_min)
    r_formula = (n * 0.25**n / Q2)**(1 / (n - 1))
    assert abs(r_min / r_formula - 1) < 1e-5
    assert abs(fraction * n - 1) < 1e-5
    assert abs(energy(r_min) / (-(Q2 / r_formula) * (1 - 1 / n)) - 1) < 1e-6
    curvature = second_derivative(energy, r_min)
    assert abs(curvature / ((n - 1) * Q2 / r_formula**3) - 1) < 1e-3
    print(f"  n = {n:4.1f}: r0 = {r_min:.4f} nm, repulsion/Coulomb = {fraction:.5f}")


# For n < 1 the stationary point must be a maximum.
def soft_energy(r):
    return -1 / r + 3 / r**0.5


r_top = find_minimum(lambda r: -soft_energy(r), 0.05, 5.0)
assert abs(r_top - (0.5 * 3)**(-2)) < 1e-5
assert second_derivative(soft_energy, r_top) < 0

# Exponential repulsion: the cancelled fraction is decay length / r0.
decay = 0.03


def exp_repulsion(r):
    return 1000 * np.exp(-r / decay)


r_exp = find_minimum(lambda r: -Q2 / r + exp_repulsion(r), 0.1, 1.0)
exp_fraction = exp_repulsion(r_exp) * r_exp / Q2
assert abs(exp_fraction / (decay / r_exp) - 1) < 1e-5
print(f"Exponential repulsion, A = 1000 eV, rho = {decay:.3f} nm:")
print(f"  r0 = {r_exp:.4f} nm, repulsion/Coulomb = {exp_fraction:.4f}")


def total_energy(atoms, charge, spin, frozen, extra=None):
    """Total energy in eV; frozen=None means no correlated electron pairs.
    extra(mol) returns an additional one-electron potential matrix.
    The atom name 'ghost' means the basis functions of Na without the atom."""
    basis = {"Na": "def2-tzvp", "Cl": "aug-cc-pvtz"}
    if "ghost" in atoms:
        basis["ghost"] = gto.basis.load("def2-tzvp", "Na")
    mol = gto.M(atom=atoms, charge=charge, spin=spin, unit="Angstrom",
                basis=basis, verbose=0)
    mf = scf.RHF(mol) if spin == 0 else scf.UHF(mol)
    if extra is not None:
        core = mf.get_hcore() + extra(mol)
        mf.get_hcore = lambda *args: core
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    if frozen is None:
        return float(mf.e_tot) * HARTREE
    return float(mp.MP2(mf, frozen=frozen).run().e_tot) * HARTREE


# Free ions and atoms. Na+ has only core electrons, Na one valence electron,
# so neither has a valence pair to correlate.
chloride = total_energy("Cl 0 0 0", -1, 0, 5)
ions = total_energy("Na 0 0 0", 1, 0, None) + chloride
atoms = (total_energy("Na 0 0 0", 0, 1, None)
         + total_energy("Cl 0 0 0", 0, 1, 5))
transfer_cost = ions - atoms


def pair_energy(r):
    """Energy of NaCl at distance r (nm) relative to the free ions, eV."""
    return total_energy(f"Na 0 0 0; Cl 0 0 {10 * r}", 0, 0, 10) - ions


def borrowing(r):
    """Lowering of Cl- by the empty basis functions of Na at distance r, eV.
    No field acts here, so their help in describing a polarised Cl- is missed."""
    return chloride - total_energy(f"ghost 0 0 0; Cl 0 0 {10 * r}", -1, 0, 5)


def point_charge_energy(r, sign):
    """Interaction of Cl- with a bare charge sign*e at distance r (nm), eV."""
    distance = r / BOHR

    def potential(mol):
        with mol.with_rinv_origin((0.0, 0.0, distance)):
            return -sign * mol.intor("int1e_rinv")

    nuclear = sign * 17 / distance * HARTREE
    return total_energy("Cl 0 0 0", -1, 0, 5, potential) + nuclear - chloride


grid = np.array([0.22, 0.23, 0.24, 0.25, 0.26])
values = np.array([pair_energy(r) for r in grid])
# Quartic through five points in the scaled variable x = (r - 0.24 nm)/0.01 nm.
curve = np.poly1d(np.polyfit((grid - 0.24) / 0.01, values, 4))
x0 = find_minimum(curve, -2, 2)
assert -1.9 < x0 < 1.9
assert abs(curve(-0.5) - pair_energy(0.235)) < 1e-3
r0 = 0.24 + 0.01 * x0
depth = -curve(x0)
k = curve.deriv(2)(x0) / 0.01**2                            # eV/nm^2
coulomb = Q2 / r0
n_fit = 1 + k * r0**3 / Q2
model_depth = coulomb * (1 - 1 / n_fit)
assert n_fit > 1 and abs(model_depth / depth - 1) < 0.15


def model(r):
    return -Q2 / r + coulomb / n_fit * (r0 / r)**n_fit


print("NaCl molecule, frozen-core MP2")
print(f"  e^2 = {Q2:.5f} eV nm")
print(f"  equilibrium distance r0 = {r0:.4f} nm")
print(f"  force constant k = {k:.1f} eV/nm^2 = {k * const.e * 1e18:.1f} N/m")
print(f"  Coulomb energy e^2/r0 = {coulomb:.3f} eV")
print(f"  exponent n from stiffness = {n_fit:.3f}")
print(f"  cancelled fraction 1/n = {1 / n_fit:.4f}")
print(f"  model repulsion at r0 = {coulomb / n_fit:.3f} eV")
print(f"  model depth to free ions = {model_depth:.3f} eV")
print(f"  MP2 depth to free ions = {depth:.3f} eV")
print(f"  model depth minus MP2 depth = {model_depth - depth:.3f} eV")
print(f"  relative depth error = {100 * (model_depth / depth - 1):.1f} %")
print(f"  net fraction 1 - D/C from MP2 = {1 - depth / coulomb:.4f}")
print(f"  field-free anion basis-set superposition at r0 = {borrowing(r0):.3f} eV")
print("Energy rise above the minimum")
for r, value in ((grid[0], values[0]), (grid[-1], values[-1])):
    print(f"  r = {r:.2f} nm: model {model(r) + model_depth:.3f} eV,"
          f" MP2 {value + depth:.3f} eV")

# Anion polarisability from the energy lowering in a weak uniform field.
# The basis limits it: more diffuse functions on Cl raise it by about a third.
field = 0.002                                              # atomic units
lowered = total_energy("Cl 0 0 0", -1, 0, 5,
                       lambda mol: field * mol.intor("int1e_r")[2])
alpha = 2 * (chloride - lowered) / HARTREE / field**2 * BOHR**3  # nm^3
polar = alpha * Q2 / (2 * r0**4)

# Bare charges of both signs: the part odd in the charge is the Coulomb
# energy, the even part is the polarisation energy.
r_test = 1.0
attracted = point_charge_energy(r_test, 1)
repelled = point_charge_energy(r_test, -1)
odd_part = (repelled - attracted) / 2
even_part = -(repelled + attracted) / 2
test_polar = alpha * Q2 / (2 * r_test**4)
assert abs(odd_part / (Q2 / r_test) - 1) < 1e-3
assert abs(even_part / test_polar - 1) < 0.10   # higher multipoles remain

# Whole molecule at longer range, compared with these two laws and with the
# bare charge. The gap to the bare charge is not purely physical: more diffuse
# functions on Cl remove most of it.
r_far = 0.5
far_depth = -pair_energy(r_far)
far_polar = alpha * Q2 / (2 * r_far**4)
far_point = -point_charge_energy(r_far, 1)
assert far_depth > Q2 / r_far
assert abs((Q2 / r_far + far_polar) / far_depth - 1) < 0.15

# Model with polarisation: exponent, repulsion and depth from r0 and k.
n_pol = (k * r0**2 + 2 * coulomb + 20 * polar) / (coulomb + 4 * polar) - 1
rep_pol = (coulomb + 4 * polar) / n_pol
depth_pol = coulomb + polar - rep_pol


def polarised_model(r):
    return -Q2 / r - alpha * Q2 / (2 * r**4) + rep_pol * (r0 / r)**n_pol


r_pol = find_minimum(polarised_model, 0.18, 0.6)
assert abs(r_pol / r0 - 1) < 1e-5
assert abs(second_derivative(polarised_model, r_pol) / k - 1) < 1e-3
assert abs(-polarised_model(r_pol) / depth_pol - 1) < 1e-6

print("Polarisation of the anion")
print(f"  polarisability of Cl- in this basis = {alpha * 1000:.3f} cubic angstrom")
print(f"  polarisation energy P at r0 = {polar:.3f} eV")
print(f"  exponent n with polarisation = {n_pol:.3f}")
print(f"  repulsion with polarisation = {rep_pol:.3f} eV")
print(f"  repulsion/Coulomb with polarisation = {rep_pol / coulomb:.4f}")
print(f"  depth with polarisation = {depth_pol:.3f} eV")
print(f"Cl- and a bare charge at r = {r_test:.1f} nm")
print(f"  odd part {odd_part:.5f} eV, Coulomb law {Q2 / r_test:.5f} eV")
print(f"  even part {1000 * even_part:.3f} meV,"
      f" polarisation law {1000 * test_polar:.3f} meV")
print(f"Longer range, r = {r_far:.2f} nm")
print(f"  Coulomb {Q2 / r_far:.3f} eV, polarisation law {far_polar:.3f} eV")
print(f"  depth of Cl- with a bare charge +e = {far_point:.3f} eV")
print(f"  depth of the whole molecule = {far_depth:.3f} eV")
print(f"  field-free anion basis-set superposition = {borrowing(r_far):.3f} eV")

# Nuclear motion: harmonic zero point and classical thermal average.
masses = gto.M(atom="Na 0 0 0; Cl 0 0 2.4", basis="sto-3g",
               verbose=0).atom_mass_list(isotope_avg=True)
reduced = masses[0] * masses[1] / (masses[0] + masses[1]) * const.atomic_mass
omega = np.sqrt(k * const.e * 1e18 / reduced)
zero_point = const.hbar * omega / 2 / const.e
temperature = 1100.0
thermal = const.k * temperature / const.e
r_line = np.linspace(0.15, 0.6, 20001)
weight = r_line**2 * np.exp(-(model(r_line) + model_depth) / thermal)
r_mean = np.sum(r_line * weight) / np.sum(weight)
assert r_mean > r0
print("Nuclear motion")
print(f"  zero-point energy = {zero_point:.4f} eV")
print(f"  kT at {temperature:.0f} K = {thermal:.4f} eV")
print(f"  thermal mean distance in the model = {r_mean:.4f} nm")

crossing = Q2 / transfer_cost
assert transfer_cost > 0 and crossing > r_far
print("Neutral-atom channel")
print(f"  cost of ions from neutral atoms = {transfer_cost:.3f} eV")
print(f"  MP2 depth to neutral atoms = {depth - transfer_cost:.3f} eV")
print(f"  Coulomb crossing distance = {crossing:.3f} nm")
print("tests ok")
```

It prints:

```
Direct minimisation, B = 1 eV x (0.25 nm)^n
  n =  2.5: r0 = 0.1433 nm, repulsion/Coulomb = 0.40000
  n =  5.0: r0 = 0.2413 nm, repulsion/Coulomb = 0.20000
  n =  8.0: r0 = 0.2620 nm, repulsion/Coulomb = 0.12500
  n = 12.0: r0 = 0.2673 nm, repulsion/Coulomb = 0.08333
Exponential repulsion, A = 1000 eV, rho = 0.030 nm:
  r0 = 0.2070 nm, repulsion/Coulomb = 0.1449
NaCl molecule, frozen-core MP2
  e^2 = 1.43996 eV nm
  equilibrium distance r0 = 0.2402 nm
  force constant k = 631.3 eV/nm^2 = 101.1 N/m
  Coulomb energy e^2/r0 = 5.995 eV
  exponent n from stiffness = 7.074
  cancelled fraction 1/n = 0.1414
  model repulsion at r0 = 0.848 eV
  model depth to free ions = 5.148 eV
  MP2 depth to free ions = 5.588 eV
  model depth minus MP2 depth = -0.440 eV
  relative depth error = -7.9 %
  net fraction 1 - D/C from MP2 = 0.0679
  field-free anion basis-set superposition at r0 = 0.011 eV
Energy rise above the minimum
  r = 0.22 nm: model 0.179 eV, MP2 0.169 eV
  r = 0.26 nm: model 0.093 eV, MP2 0.097 eV
Polarisation of the anion
  polarisability of Cl- in this basis = 4.122 cubic angstrom
  polarisation energy P at r0 = 0.892 eV
  exponent n with polarisation = 5.927
  repulsion with polarisation = 1.613 eV
  repulsion/Coulomb with polarisation = 0.2691
  depth with polarisation = 5.274 eV
Cl- and a bare charge at r = 1.0 nm
  odd part 1.43998 eV, Coulomb law 1.43996 eV
  even part 3.025 meV, polarisation law 2.968 meV
Longer range, r = 0.50 nm
  Coulomb 2.880 eV, polarisation law 0.047 eV
  depth of Cl- with a bare charge +e = 2.933 eV
  depth of the whole molecule = 2.966 eV
  field-free anion basis-set superposition = 0.001 eV
Nuclear motion
  zero-point energy = 0.0217 eV
  kT at 1100 K = 0.0948 eV
  thermal mean distance in the model = 0.2454 nm
Neutral-atom channel
  cost of ions from neutral atoms = 1.310 eV
  MP2 depth to neutral atoms = 4.278 eV
  Coulomb crossing distance = 1.099 nm
tests ok
```
